**Avalanche growth from one pair with equal ionization coefficients**

The program tests the mean growth law \(N(t)=A(x_0)e^{st}\), with \(s=\alpha v(1-\cos\theta)\) and \(\theta=\alpha W\sin\theta\), and the trigger probability \(P=1-e^{-\alpha WP}\). Here \(N\) counts electrons plus holes in a layer of width \(W\), \(\alpha\) is the ionization coefficient, \(v\) the carrier speed and \(x_0\) the starting position. It asserts that the growth rate agrees with a spectral transport matrix, that the next mode decays, and that growth sets in around \(\alpha W=1\) with the predicted slope. A lattice propagation of the mean checks the amplitude, the arrival times and the number of pairs created. Random avalanches check \(P\) for two starting positions, the mean population and, within 5 ps, the approximate law for the arrival times. For \(\alpha W=1.2\), \(W=1\) µm and \(v=10^7\) cm/s, the output gives a growth time of 17.3 ps and \(P=0.314\), and the mean over surviving avalanches reaches a million carriers at 0.20 ns. The remaining lines size neglected effects with rough gallium nitride values and indicate that space charge in a narrow filament noticeably distorts the field from several thousand carriers. At fixed voltage a distortion of this size hardly changes the growth time, because the field lost at the centre is regained at the edges.

## Check in Python

```python
"""Avalanche build-up from one electron-hole pair in a uniform layer.

Result under test: with equal ionization coefficients alpha and equal speeds v
in a layer of width W, 1 < alpha*W < pi, the mean number of carriers grows as
    N(t) = A(x0) exp(s t),  s = alpha v (1 - cos theta),
    theta = alpha W sin(theta),
and a pair starts a lasting avalanche with probability P = 1 - exp(-alpha W P).
For alpha*W = 1.2, W = 1 um, v = 1e7 cm/s a million carriers need about 0.2 ns.

Symbols: x0 start position, N electrons plus holes present in the layer.
Working units: um, ps, V; SI is used only in the tunnelling estimate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

width = 1.0                       # um
speed_cm_s = 1.0e7
speed = speed_cm_s * 1e4 / 1e12   # um/ps
gain = 1.2                        # alpha * W
alpha = gain / width              # 1/um
target = 1.0e6

# ---------- derived formulas ----------
theta = brentq(lambda y: gain * np.sin(y) - y, 1e-3, np.pi)
wave = theta / width
rate = alpha * speed * (1 - np.cos(theta))
tau = 1 / rate


def amplitude(x0):
    return (4 * np.sin(theta / 2) * np.cos(wave * x0 - theta / 2)
            * (1 - np.cos(theta)) / (np.sin(theta) - theta * np.cos(theta)))


trigger = brentq(lambda q: 1 - np.exp(-gain * q) - q, 1e-2, 1.0)
amp_mid, amp_edge = amplitude(width / 2), amplitude(0.0)
t_mid = tau * np.log(target / amp_mid)
t_edge = tau * np.log(target / amp_edge)
t_survive = tau * np.log(target * trigger / amp_mid)


# ---------- spectral matrix of the transport equations ----------
def mode_rates(alpha_e, alpha_h, v_e, v_h, order=28):
    """Real parts of the eigenvalues (1/ps), largest first."""
    j = np.arange(order + 1)
    z = np.cos(np.pi * j / order)
    c = np.where((j == 0) | (j == order), 2.0, 1.0) * (-1.0) ** j
    dz = z[:, None] - z[None, :]
    deriv = np.outer(c, 1 / c) / (dz + np.eye(order + 1))
    deriv -= np.diag(deriv.sum(axis=1))
    deriv *= 2 / width
    one = np.eye(order + 1)
    full = np.block([
        [-v_e * deriv + alpha_e * v_e * one, alpha_h * v_h * one],
        [alpha_e * v_e * one, v_h * deriv + alpha_h * v_h * one]])
    # no electrons enter at x=0 (last node), no holes at x=W (first node)
    keep = np.delete(np.arange(2 * order + 2), [order, order + 1])
    return np.sort(np.linalg.eigvals(full[np.ix_(keep, keep)]).real)[::-1]


modes = mode_rates(alpha, alpha, speed, speed)
assert abs(modes[0] / rate - 1) < 1e-7
assert modes[1] < 0
near = mode_rates(1.01 / width, 1.01 / width, speed, speed)[0]
assert abs(near / (3 * 0.01 * speed / width) - 1) < 0.01
assert mode_rates(0.99 / width, 0.99 / width, speed, speed)[0] < 0

# mean age of the parent at a birth, averaged over uniform birth places
birth_age = quad(lambda x: (quad(lambda d: d / speed, 0, width - x)[0]
                            + quad(lambda d: d / speed, 0, x)[0]) / width,
                 0, width)[0] / width
assert abs(birth_age - width / (3 * speed)) < 1e-9
rate_simple = (gain - 1) / birth_age


# ---------- lattice propagation of the mean from one pair ----------
def propagate(start_cell, cells=400):
    """Time (ps) at which the mean reaches the target; pairs created per carrier."""
    dx = width / cells
    half = np.expm1(alpha * dx) / 2
    n = np.zeros(cells)
    p = np.zeros(cells)
    n[start_cell] = p[start_cell] = 1.0
    total, created, step = 2.0, 1.0, 0
    while total < target:
        previous = total
        born = half * (n + p)
        created += born.sum()
        n += born
        p += born
        n[1:] = n[:-1].copy()
        n[0] = 0.0
        p[:-1] = p[1:].copy()
        p[-1] = 0.0
        born = half * (n + p)
        created += born.sum()
        n += born
        p += born
        total = n.sum() + p.sum()
        step += 1
        assert step < 40000
    part = np.log(target / previous) / np.log(total / previous)
    return (step - 1 + part) * dx / speed, created / total


lattice_mid, created_ratio = propagate(200)
lattice_edge, _ = propagate(0)
cell = width / 400
assert abs(lattice_mid - tau * np.log(target / amplitude(200.5 * cell))) < 0.1
assert abs(lattice_edge - tau * np.log(target / amplitude(0.5 * cell))) < 0.1
pairs_per_carrier = alpha * speed / rate
assert abs(created_ratio / pairs_per_carrier - 1) < 0.01

# ---------- random avalanches in continuous time ----------
rng = np.random.default_rng(12345)
runs, t_stop = 4000, 100.0


def random_avalanches(x0):
    """Carriers present at t_stop in each independent run."""
    x = np.full(runs, x0)
    t = np.zeros(runs)
    run = np.arange(runs)
    present = np.zeros(runs)
    while x.size:
        alive = ((t + (width - x) / speed > t_stop).astype(float)
                 + (t + x / speed > t_stop))
        present += np.bincount(run, weights=alive, minlength=runs)
        new_x, new_t, new_run = [], [], []
        for sign, path in ((1, width - x), (-1, x)):
            number = rng.poisson(alpha * path)
            dist = rng.random(number.sum()) * np.repeat(path, number)
            born_t = np.repeat(t, number) + dist / speed
            ok = born_t <= t_stop
            new_x.append((np.repeat(x, number) + sign * dist)[ok])
            new_t.append(born_t[ok])
            new_run.append(np.repeat(run, number)[ok])
        x, t, run = map(np.concatenate, (new_x, new_t, new_run))
    return present


count_mid = random_avalanches(width / 2)
count_edge = random_avalanches(0.0)
alive_mid, alive_edge = np.mean(count_mid > 0), np.mean(count_edge > 0)
# tolerances are about four standard errors of the sampling
assert abs(alive_mid - trigger) < 0.03
assert abs(alive_edge - trigger) < 0.03
mean_formula = amp_mid * np.exp(rate * t_stop)
assert abs(count_mid.mean() / mean_formula - 1) < 0.16
arrival = t_stop + tau * np.log(target / count_mid[count_mid > 0])
arrival_mean, arrival_std = arrival.mean(), arrival.std()
law_mean = t_survive + np.euler_gamma * tau
law_std = np.pi * tau / np.sqrt(6)
# the exponential law of the random amplitude is itself approximate
assert abs(arrival_mean - law_mean) < 5
assert abs(arrival_std - law_std) < 5
for value in (t_mid, t_edge, t_survive, arrival_mean):
    assert 150 < value < 250

# ---------- neglected effects, rough gallium nitride values ----------
field_MV_cm = 3.0
field = field_MV_cm * 100         # V/um
gap_eV, mass_ratio, eps_rel = 3.4, 0.17, 9.0
slope = 9.0                       # d ln(alpha) / d ln(field)
carrier_energy_eV = 1.0           # sets the transverse diffusion
field_temp = 2e-4                 # relative rise of breakdown field per K
area = 1.0e4                      # um^2

tau_ratio = 1 / mode_rates(0.8 / width, 1.6 / width, speed, speed)[0]
tau_slow = 1 / mode_rates(alpha, alpha, speed, speed / 2)[0]
dead = 1.5 * gap_eV / field
alpha_dead = alpha * (1 - 2 * dead / width)
tau_dead = 1 / mode_rates(alpha_dead, alpha_dead, speed, speed)[0]
alpha_low = alpha * 0.99 ** slope
tau_low = 1 / mode_rates(alpha_low, alpha_low, speed, speed)[0]
field_margin = 1 - gain ** (-1 / slope)
heat_margin = field_margin / field_temp

eps = eps_rel * const.epsilon_0 * 1e-6            # F/um
capacitance = eps * area / width
volt_drop = const.e * pairs_per_carrier * target / capacitance
alpha_drop = slope * volt_drop / (field * width)

# space charge: field swing between layer edge and layer centre
electrons = lambda x: np.sin(wave * x)
holes = lambda x: np.sin(wave * (width - x))
swing = (quad(lambda x: holes(x) - electrons(x), 0, width / 2)[0]
         / quad(lambda x: holes(x) + electrons(x), 0, width)[0])
field_allowed = field * (1 - 1 / gain) / slope
area_needed = swing * const.e * target / (eps * field_allowed)
diffusion = speed / field * carrier_energy_eV     # um^2/ps
time_sc = 100.0
for _ in range(100):
    area_sc = 4 * np.pi * diffusion * time_sc
    number_sc = field_allowed * eps * area_sc / (swing * const.e)
    time_sc = tau * np.log(number_sc * trigger / amp_mid)
area_end = 4 * np.pi * diffusion * t_survive

# tunnelling: two-band barrier integral, then sum over transverse momentum;
# 0.17 is a heavy-hole reduced mass, and the light-hole value near 0.10
# would give about 1e-2 pairs per growth time
gap_J, mass = gap_eV * const.e, mass_ratio * const.m_e
force = const.e * field * 1e6
barrier = (2 * np.sqrt(mass * gap_J) / const.hbar * gap_J / force
           * quad(lambda y: np.sqrt(1 - 4 * y * y), -0.5, 0.5)[0])
closed = np.pi * np.sqrt(mass) * gap_J ** 1.5 / (2 * const.hbar * force)
assert abs(barrier / closed - 1) < 1e-6
tunnel_rate = (force / (np.pi * const.hbar) * mass * gap_J
               / (4 * np.pi * const.hbar ** 2 * barrier) * np.exp(-barrier))
tunnel_seeds = tunnel_rate * area * width * 1e-18 * tau * 1e-12

# ---------- output ----------
print(f"layer width W = {width:.1f} um, alpha W = {gain:.1f}")
print(f"carrier speed = {speed_cm_s:.1e} cm/s = {speed:.2f} um/ps")
print(f"transit time W/v = {width / speed:.2f} ps")
print(f"mean age of parent at a birth = {birth_age:.3f} ps")
print(f"simple growth time = {1 / rate_simple:.2f} ps")
print(f"simple time, ln(1e6) growth times = "
      f"{np.log(target) / rate_simple:.1f} ps")
print(f"theta = {theta:.5f} rad, cos(theta) = {np.cos(theta):.5f}")
print(f"growth rate s = {rate:.5f} 1/ps, growth time = {tau:.2f} ps")
print(f"growth rate from transport matrix = {modes[0]:.5f} 1/ps")
print(f"real part of next mode = {modes[1]:.4f} 1/ps")
print(f"amplitude A: centre {amp_mid:.3f}, edge {amp_edge:.3f}")
print(f"mean reaches 1e6, centre start = {t_mid:.1f} ps")
print(f"mean reaches 1e6, edge start = {t_edge:.1f} ps")
print(f"lattice: centre {lattice_mid:.1f} ps, edge {lattice_edge:.1f} ps")
print(f"trigger probability P = {trigger:.4f}")
print(f"simulated runs per start = {runs}, stopped at {t_stop:.0f} ps")
print(f"simulated P: centre {alive_mid:.3f}, edge {alive_edge:.3f}")
print(f"mean carriers at stop: simulated {count_mid.mean():.0f}, "
      f"formula {mean_formula:.0f}")
print(f"surviving mean reaches 1e6 = {t_survive:.1f} ps "
      f"= {t_survive / 1000:.2f} ns")
print(f"arrival, simulated: mean {arrival_mean:.1f} ps, "
      f"spread {arrival_std:.1f} ps")
print(f"arrival, exponential law: mean {law_mean:.1f} ps, "
      f"spread {law_std:.1f} ps")
print(f"pairs created per carrier present = {pairs_per_carrier:.3f}")
print(f"rough field = {field_MV_cm:.1f} MV/cm, gap = {gap_eV:.1f} eV")
print(f"rough reduced mass = {mass_ratio:.2f} m_e, "
      f"permittivity = {eps_rel:.0f} eps0")
print(f"rough slope dln(alpha)/dln(F) = {slope:.0f}")
print(f"rough carrier energy for diffusion = {carrier_energy_eV:.1f} eV")
print(f"rough breakdown-field rise = {field_temp:.1e} per K")
print(f"device area = {area:.0f} um^2")
print(f"growth time, coefficients 0.8 and 1.6 per um = {tau_ratio:.1f} ps")
print(f"growth time, hole speed halved = {tau_slow:.1f} ps")
print(f"dead length = {dead:.4f} um, growth time if only new carriers wait = {tau_dead:.1f} ps")
print(f"growth time at 1 percent lower field = {tau_low:.1f} ps")
print(f"field margin above threshold = {100 * field_margin:.2f} percent")
print(f"heating that removes the margin = {heat_margin:.0f} K")
print(f"capacitance = {capacitance * 1e12:.3f} pF, "
      f"voltage = {field * width:.0f} V")
print(f"upper bound on voltage drop without supply = {volt_drop:.3f} V")
print(f"resulting fall of alpha = {100 * alpha_drop:.2f} percent")
print(f"edge-to-centre charge fraction = {swing:.4f}")
print(f"field swing that changes alpha by a sixth = "
      f"{field_allowed / 100:.4f} MV/cm")
print(f"area at which 1e6 carriers give this swing = {area_needed:.1f} um^2")
print(f"transverse diffusion = {diffusion:.2e} um^2/ps")
print(f"filament area at {t_survive:.0f} ps = {area_end:.2f} um^2")
print(f"sheet estimate: filament has this swing at N = {number_sc:.0f} carriers")
print(f"time at that number = {time_sc:.1f} ps")
print(f"tunnelling exponent = {barrier:.1f}")
print(f"tunnelled pairs per growth time, heavy-hole mass = {tunnel_seeds:.1e}")
print("all assertions hold")
```

Printed output:

```
layer width W = 1.0 um, alpha W = 1.2
carrier speed = 1.0e+07 cm/s = 0.10 um/ps
transit time W/v = 10.00 ps
mean age of parent at a birth = 3.333 ps
simple growth time = 16.67 ps
simple time, ln(1e6) growth times = 230.3 ps
theta = 1.02674 rad, cos(theta) = 0.51761
growth rate s = 0.05789 1/ps, growth time = 17.28 ps
growth rate from transport matrix = 0.05789 1/ps
real part of next mode = -0.0921 1/ps
amplitude A: centre 2.923, edge 2.546
mean reaches 1e6, centre start = 220.1 ps
mean reaches 1e6, edge start = 222.5 ps
lattice: centre 220.1 ps, edge 222.5 ps
trigger probability P = 0.3137
simulated runs per start = 4000, stopped at 100 ps
simulated P: centre 0.320, edge 0.312
mean carriers at stop: simulated 987, formula 955
surviving mean reaches 1e6 = 200.1 ps = 0.20 ns
arrival, simulated: mean 210.3 ps, spread 22.9 ps
arrival, exponential law: mean 210.1 ps, spread 22.2 ps
pairs created per carrier present = 2.073
rough field = 3.0 MV/cm, gap = 3.4 eV
rough reduced mass = 0.17 m_e, permittivity = 9 eps0
rough slope dln(alpha)/dln(F) = 9
rough carrier energy for diffusion = 1.0 eV
rough breakdown-field rise = 2.0e-04 per K
device area = 10000 um^2
growth time, coefficients 0.8 and 1.6 per um = 22.1 ps
growth time, hole speed halved = 25.9 ps
dead length = 0.0170 um, growth time if only new carriers wait = 21.6 ps
growth time at 1 percent lower field = 35.3 ps
field margin above threshold = 2.01 percent
heating that removes the margin = 100 K
capacitance = 0.797 pF, voltage = 300 V
upper bound on voltage drop without supply = 0.417 V
resulting fall of alpha = 1.25 percent
edge-to-centre charge fraction = 0.2328
field swing that changes alpha by a sixth = 0.0556 MV/cm
area at which 1e6 carriers give this swing = 84.2 um^2
transverse diffusion = 3.33e-04 um^2/ps
filament area at 200 ps = 0.84 um^2
sheet estimate: filament has this swing at N = 5477 carriers
time at that number = 110.2 ps
tunnelling exponent = 49.0
tunnelled pairs per growth time, heavy-hole mass = 1.6e-07
all assertions hold
```
